\section*{A straight Poole-Frenkel plot and the permittivity hidden in its slope}

\section{The straight line}

\textbf{Q.} You gave me a noise-free model curve with its label removed: current density $J$ against field $E$ for a 30 nm oxide film at 400 K, from 0.5 to 1 MV/cm. I plotted $\ln(J/E)$ against $\sqrt E$. The points lie on a line with $R^2=0.991$, so the current is Poole-Frenkel emission from Coulomb traps. What more could one ask of the plot?

\textbf{A.} Its slope. The Poole-Frenkel law predicts the value of the slope as well as the straightness, and the value contains a property of the film that can be measured separately. Do you remember where the square root comes from?

\textbf{Q.} The field lowers the barrier of the trap. I would like to see the factors.

\textbf{A.} Take a trap that is positively charged when empty. Let $q>0$ be the elementary charge, $\varepsilon_h$ the relative permittivity felt by the escaping electron, and $r$ the distance from the trap along the force. The electron's potential energy is
\begin{equation}
V(r)=-\frac{q^2}{4\pi\varepsilon_0\varepsilon_h r}-qEr .
\end{equation}
At the barrier top the derivative vanishes:
\begin{equation}
\frac{q^2}{4\pi\varepsilon_0\varepsilon_h r_m^2}-qE=0
\quad\Rightarrow\quad
r_m=\sqrt{\frac{q}{4\pi\varepsilon_0\varepsilon_h E}} .
\end{equation}
Multiplying the first relation by $r_m$ shows that the two terms of $V$ are equal there, so
\begin{equation}
V(r_m)=-2qEr_m=-\beta\sqrt E,\qquad
\beta=\sqrt{\frac{q^3}{\pi\varepsilon_0\varepsilon_h}} .
\end{equation}
A trap of depth $\phi$ therefore emits over a barrier $\phi-\beta\sqrt E$. If the free-electron density $n$ follows the Boltzmann factor of this barrier, and $J=qn\mu E$ with a field-independent mobility $\mu$, then $\ln(J/E)$ has slope $m=\beta/kT$ against $\sqrt E$. Solving for the permittivity defines an apparent value,
\begin{equation}
\varepsilon_{\rm app}=\frac{q^3}{\pi\varepsilon_0\,(m\,kT)^2}.
\label{eq:app}
\end{equation}
With energies in eV and fields in MV/cm, $q^3/\pi\varepsilon_0=0.576$ eV$^2$\,cm/MV. What is your slope?

\textbf{Q.} It is $3.936$ (cm/MV)$^{1/2}$, and $kT=0.03447$ eV. So $m\,kT=0.1357$ eV\,(cm/MV)$^{1/2}$, and $\varepsilon_{\rm app}=0.576/0.1357^2=31.3$.

\textbf{A.} The film was modelled on HfO$_2$, with rough values of 4 for the optical permittivity and 20 for the static one. Your number exceeds both.

\section{Which values are allowed}

\textbf{Q.} People also put a factor $r$ between 1 and 2 into the exponent. Could that rescue the fit?

\textbf{A.} It can change $\varepsilon_{\rm app}$ by up to a factor of four, but it is not free. I will call it $s$, since $r$ is already a distance. Let there be $N_d$ donor-like traps and $N_a$ acceptors that have each taken one electron. If the film is neutral throughout, the number of empty donors is $N_a+n$, leaving $N_d-N_a-n$ filled. In quasi-equilibrium, emission at rate $e$ per filled donor balances capture with coefficient $c$:
\begin{equation}
e\,(N_d-N_a-n)=c\,n\,(N_a+n).
\end{equation}
With $c$ independent of field, this reads
\begin{equation}
\frac{n(N_a+n)}{N_d-N_a-n}=K,\qquad
K=\frac ec\propto e^{-(\phi-\beta\sqrt E)/kT}.
\end{equation}
Take the logarithm and differentiate with respect to $\ln n$, using $d/d\ln n=n\,d/dn$:
\begin{equation}
s\equiv\frac{d\ln K}{d\ln n}
=1+\frac{n}{N_a+n}+\frac{n}{N_d-N_a-n}.
\label{eq:s}
\end{equation}
Since $\ln K$ has slope $\beta/kT$ against $\sqrt E$, $\ln n$ has slope $\beta/(s\,kT)$. Equation (\ref{eq:app}) then returns
\begin{equation}
\varepsilon_{\rm app}=s^2\varepsilon_h .
\end{equation}

When $n\ll N_d-N_a$ the last term of (\ref{eq:s}) is negligible. Strong compensation, $N_a\gg n$, gives $s=1$; no compensation gives $s=2$. Near exhaustion of the traps the last term grows and $s$ exceeds 2, so the range from 1 to 2 no longer holds. The range also rests on neutrality, which a thin film does not guarantee; the last section returns to this.

\textbf{Q.} Then for $\varepsilon_h=4$ the allowed range is 4 to 16, and 31.3 is outside. But why use 4, when the capacitor itself shows a permittivity of 20?

\textbf{A.} Because of the time available. The capacitor is measured slowly enough for the ions to follow. An escaping electron crosses the distance $r_m$ quickly. Treat a lattice mode of frequency $\omega$ as an oscillator at rest on which a constant force is switched on. Its displacement, as a fraction of the new equilibrium value, obeys $\ddot u=\omega^2(1-u)$ with $u(0)=\dot u(0)=0$, so $u=1-\cos\omega t$.

For $t$ I take $r_m/v$ with the mean thermal speed $v=\sqrt{8kT/\pi m_e^*}$, at 0.75 MV/cm. An effective mass of 0.2 free-electron masses gives 7.9 fs. For a rough phonon energy of 30 meV the phase $\omega t$ is 0.36 and $u=0.06$. A mass of 0.8 gives 15.8 fs and $u=0.25$. These values depend on which mode is meant. A suddenly exposed charge is screened at the longitudinal frequency; if 30 meV is the transverse mode, the longitudinal one lies at $30\sqrt{20/4}\approx67$ meV, and $u$ at the end of the flight is 0.31 for the light mass and about 1 for the heavy one. Averaging $1/\varepsilon$ over the flight then corresponds to 4.4 and 5.7. The electron also moves faster inside the well than at its rim, which shortens the times to about 5 and 10 fs. Averaged over the flight, the permittivity is therefore nearer the optical value, clearly so for the light mass and with a sizeable lattice contribution for the heavy one.

This assumes a free flight. Scattering lengthens the escape and moves $\varepsilon_h$ towards the static value.

\textbf{Q.} And if the lattice followed completely?

\textbf{A.} The range would become 20 to 80, and your 31.3 would pass. The rejection by value therefore depends on fast escape. It is worth having a second test that does not need the value of $\varepsilon_h$, provided this stays nearly constant over the window. Between the two limits it drifts: $r_m$ shrinks as the field rises, so the lattice has less time to respond. For the mass of 0.8, $\varepsilon_h$ falls by roughly 10 to 30\% across the window, depending on how one interpolates between the optical and static values and on whether $r_m$ is adjusted to the changing permittivity. The slope contains this change too, so with $s=1$ the fit returns about 3.2 to 4.0, which is below $\varepsilon_h$ itself, but the two halves of the window still agree within about 7\%.

\section{What made the line}

\textbf{Q.} Before that, tell me what the curve was.

\textbf{A.} Hopping between neutral traps 2.5 nm apart. There is no Coulomb well in that model. An electron hops over an energy $W$, and the field changes the barrier by half the potential drop $qaE$ between sites at distance $a$: down for a forward hop, up for a backward one. The net rate is
\begin{equation}
\nu e^{-W/kT}\left(e^{x}-e^{-x}\right)=2\nu e^{-W/kT}\sinh x,
\qquad x=\frac{qaE}{2kT}.
\end{equation}
With a field-independent prefactor, $J\propto\sinh x$.

\textbf{Q.} That has no square root of the field. Why is it straight on my axes?

\textbf{A.} Let us find its local slope. Because $x\propto E$,
\begin{equation}
\frac{d\ln(J/E)}{d\ln E}=x\coth x-1\equiv f(x).
\end{equation}
Also $\ln E=2\ln\sqrt E$, so $d\ln E=2\,d\sqrt E/\sqrt E$, and therefore
\begin{equation}
m=\frac{d\ln(J/E)}{d\sqrt E}=\frac{2f(x)}{\sqrt E}.
\label{eq:hop}
\end{equation}
Over your window $x$ runs from 1.813 to 3.626, which gives $f=0.91$ and $2.63$. The local slope rises from 2.6 to 5.3 (cm/MV)$^{1/2}$, so it doubles.

\textbf{Q.} It doubles, and $R^2$ is still 0.991?

\textbf{A.} Yes, because $R^2$ is a weak detector of curvature. Suppose the slope changes linearly by $\delta m$ across a window of width $\Delta$ in $\sqrt E$. With $t$ measured from the centre, $-\Delta/2<t<\Delta/2$,
\begin{equation}
y=\bar m\,t+\frac{\delta m}{2\Delta}\,t^2+\text{const}.
\end{equation}
For points spread evenly in $t$, the variance of $t$ is $\Delta^2/12$. That of $t^2$ is $\Delta^4/80-(\Delta^2/12)^2=\Delta^4/180$. The two terms are uncorrelated, one being odd and the other even, so the fitted line takes the first and leaves the second as residual. For a small residual,
\begin{equation}
1-R^2\simeq
\frac{(\delta m/2\Delta)^2\,\Delta^4/180}{\bar m^2\Delta^2/12}
=\frac{1}{60}\left(\frac{\delta m}{\bar m}\right)^2 .
\end{equation}
The factor 60 is what misleads the eye. An $R^2$ of 0.99 permits a slope change of $\sqrt{0.6}$, or 77\% of the mean slope. Here $\delta m/\bar m\approx2.7/3.9$, which predicts $1-R^2\approx0.008$; the fit gives 0.0086. The formula is an estimate: it assumes a linear change of slope and a dense set of points even in $\sqrt E$, whereas the curve has 21 points even in $E$.

\textbf{Q.} Would emission from the contact look straight as well?

\textbf{A.} Straighter still, if $\varepsilon_h=4$ and the electron is not scattered on its way over the barrier. An electron at distance $z$ from a metal is attracted by its image at distance $2z$. The force is $q^2/[4\pi\varepsilon_0\varepsilon_h(2z)^2]$, and integrating it from $z$ to infinity gives the energy $-q^2/(16\pi\varepsilon_0\varepsilon_h z)$. This is the Coulomb term above with a quarter of the strength. The lowering goes as the square root of that strength, so it is $\beta\sqrt E/2$. Schottky emission, $J\propto T^2\exp[-(\phi_B-\beta\sqrt E/2)/kT]$ with contact barrier $\phi_B$, has on your axes the slope
\begin{equation}
m=\frac{\beta}{2kT}-\frac{2}{\sqrt E},
\end{equation}
where the second term comes from dividing $J$ by $E$. For $\varepsilon_h=4$, $\beta=0.3795$ eV\,(cm/MV)$^{1/2}$. At 0.75 MV/cm this gives $5.50-2.31=3.2$ (cm/MV)$^{1/2}$. The fit over the window gives 3.15, $R^2=0.999$ and $\varepsilon_{\rm app}=48.8$. With $\varepsilon_h=20$ the two terms nearly cancel, the slope changes sign within the window, and the plot is no longer straight.

There is also a limit that matters in real oxides. If the mean free path is short, the contact current is often described by Simmons' form, which has an extra factor $\mu E$. In that form the second term disappears, and $\varepsilon_{\rm app}=4\varepsilon_h=16$ at every field, just as for uncompensated Poole-Frenkel emission. The form is itself approximate. The width of the barrier top depends on field, and solving drift and diffusion over the image barrier with a constant mobility gives a prefactor close to $E^{3/4}$ and $\varepsilon_{\rm app}\approx19$ over this window. The Schottky values below are for emission without scattering.

\section{A right value from the wrong mechanism}

\textbf{Q.} So the slope settles it. Had I found $\varepsilon_{\rm app}=4.0$, I could have claimed Coulomb traps.

\textbf{A.} Not from that number alone. Keep the temperature and the window, and increase the hopping distance. The slope rises. At $a=5.38$ nm the fit returns $\varepsilon_{\rm app}=4.00$ with $R^2=0.996$, and there is still no Coulomb well in the model. A consistent permittivity is necessary for classical Poole-Frenkel emission, within the stated assumptions, but it is not sufficient.

\textbf{Q.} Would a second temperature expose it?

\textbf{A.} Hardly. For $x$ well above 1, $\coth x\approx1$, and (\ref{eq:hop}) gives
\begin{equation}
m\,kT\simeq\frac{qaE-2kT}{\sqrt E}.
\end{equation}
The large term does not contain the temperature, just as $\beta$ does not. Cooling the same model to 300 K moves $\varepsilon_{\rm app}$ from 4.00 to 3.61, a change of 10\% that could pass for experimental scatter. The field dependence is more useful. Cut the window at 0.75 MV/cm and fit each half separately.

\textbf{Q.} What should I expect?

\textbf{A.} For classical emission, look at (\ref{eq:s}). The term $n/(N_a+n)$ has derivative $N_a/(N_a+n)^2\ge0$, and the last term also grows with $n$. Since $n$ grows with field, $s$ cannot fall, and neither can the local $\varepsilon_{\rm app}=s^2\varepsilon_h$ at fixed $\varepsilon_h$.

For hopping, differentiate $f=x\coth x-1$ twice:
\begin{align}
f'&=\coth x-\frac{x}{\sinh^2x},\\
f''&=-\frac{2}{\sinh^2x}+\frac{2x\coth x}{\sinh^2x}
=\frac{2f}{\sinh^2x}.
\end{align}
Because $x\ge\tanh x$, $f\ge0$, and so $f''\ge0$. A convex function lies above its tangents; applied at the origin, where $f=0$, this gives $0\ge f(x)-xf'(x)$. Then $f/x$ never decreases. Since $m\propto(f/x)\sqrt E$, the slope grows at least as fast as $\sqrt E$, and $\varepsilon_{\rm app}\propto1/m^2$ falls at least as fast as $1/E$. At high field $f\to x$ and the fall approaches $1/E$. At low field $f\approx x^2/3$, and it steepens to $1/E^3$.

For the Poole-Frenkel rows the traps are 1 eV deep, $N_d=5\times10^{18}$ cm$^{-3}$, the band mass is 0.2, and $N_a$ is $10^{18}$, $2\times10^{14}$ or 0 cm$^{-3}$. The fits to the two halves are these:
\begin{center}
\begin{tabular}{lccc}
model & full & lower & upper\\ \hline
PF, compensated & 4.00 & 4.00 & 4.00\\
PF, partly compensated & 6.9 & 5.8 & 8.5\\
PF, uncompensated & 16.0 & 16.0 & 16.0\\
Schottky & 48.8 & 55.4 & 43.0\\
hopping, 2.5 nm & 31.3 & 44.5 & 22.4\\
hopping, 5.38 nm & 4.00 & 5.1 & 3.1
\end{tabular}
\end{center}

\textbf{Q.} The tuned hopping falls from 5.1 to 3.1, while compensated emission stays at 4.00. And the partly compensated case rises.

\textbf{A.} That rise is the passage of $s$ from 1 towards 2 as $n$ overtakes $N_a=2\times10^{14}$ cm$^{-3}$. It also bends the line: its $R^2$ is 0.997, lower than that of the Schottky curve. Ranking these mechanisms by straightness would put contact emission ahead of a true Poole-Frenkel current.

The mean fields of the two halves differ by a factor of 1.40. The two hopping cases fall by 1.99 and 1.63, both more than 1.40, as the $1/E$ law requires. Schottky emission falls by 1.29; that law does not apply to it, and for emission without scattering its value is the stronger evidence.

\section{When the traps are Coulombic and the test still fails}

\textbf{Q.} If $\varepsilon_{\rm app}$ falls with field, or comes out below the optical value, may I say that the traps are not charged?

\textbf{A.} No. You may say that the current is not classical emission from isolated traps in a neutral film, over a one-dimensional Coulomb barrier with $\varepsilon_h$, the mobility and the capture coefficient all independent of field. An electron can also tunnel through the barrier at energies below its top. Suppose that lattice vibrations can lift it to any energy between the trap level and the top. At depth $\delta$ below the top it has an extra Boltzmann weight $e^{\delta/kT}$ and, in the WKB approximation, a transmission $e^{-S(\delta)}$, where $S$ is $2/\hbar$ times the integral of $\sqrt{2m_e^*(V-\mathcal E)}$ between the turning points at energy $\mathcal E$. Relative to classical emission, the current is multiplied by
\begin{equation}
G=1+\int_0^{\phi-\beta\sqrt E}\frac{d\delta}{kT}\,e^{\delta/kT-S(\delta)} .
\end{equation}
For a trap 1 eV deep and a mass of 0.2, $G$ rises from 2.11 at 0.5 MV/cm to 5.92 at 1 MV/cm. Over that window $\sqrt E$ changes by 0.293 (MV/cm)$^{1/2}$, so the slope gains about $\ln(5.92/2.11)/0.293=3.5$ on top of 11.0. The fit gives 14.5 and $\varepsilon_{\rm app}=2.3$, with 2.6 and 2.0 in the two halves. For a mass of 0.8 the result is 3.4. The plain WKB form sets the transmission to 1 at the barrier top, where it should be $1/2$; with $1/(1+e^{S})$, continued above the top, $G$ runs from 1.6 to 5.1 for the light mass, and the two results become 2.2 and 3.5. These are genuine Coulomb traps with $s=1$ that fail the classical test on the low side. The intermediate energies are essential: if the electron could tunnel only from the trap level itself, the gain would be negligible and the value would stay at 4.0.

\textbf{Q.} Does the one-dimensional barrier matter too?

\textbf{A.} Yes, less than tunnelling with the light mass but somewhat more than with the heavy one. In a direction at angle $\theta$ to the force, the field component is $E\cos\theta$. Leave the barrier unchanged in the backward hemisphere and average the emission factor over the sphere, with $b=\beta\sqrt E/kT$:
\begin{equation}
\frac12+\frac12\int_0^1e^{b\sqrt c}\,dc,\qquad c=\cos\theta .
\end{equation}
This changes 4.00 to 4.9, with 4.95 and 4.80 in the two halves. Without compensation $n$ varies as the square root of the emission factor, so the slope is halved and the upper limit becomes $4\times4.88=19.5$. Your 31.3 and the Schottky value remain outside. The fall between the halves is 3\% here, and about 9\% if the same average is taken with $\varepsilon_h=20$. If scattering makes the electron diffuse out of the well, Onsager's theory gives 5.6 instead of 4.9 and an upper limit of 22, with falls of 6\% and about 14\% for the two permittivities. Drifts of this size are no evidence against Poole-Frenkel emission.

\textbf{Q.} Is your hopping model any safer than mine?

\textbf{A.} It has its own idealization, the fixed symmetric barrier. In Marcus theory with reorganization energy $\lambda=4W$, the barrier for a hop along or against the force is
\begin{equation}
\frac{(\lambda\mp qaE)^2}{4\lambda}
=W\mp\frac{qaE}{2}+\frac{(qaE)^2}{16W}.
\end{equation}
The last term slows both hops and reduces the slope. With $W=0.5$ eV, the 2.5 nm case moves from 31 to 43. The 5.38 nm case moves from 4.0 to 7.0, still inside the range 4 to 16, with 8.2 and 6.0 in the two halves. That fall, by a factor of 1.37, is slightly weaker than $1/E$, so the bound derived above belongs to the fixed barrier. The model still passes the value test and still drifts the wrong way for classical emission.

\section{Using the test on a real film}

\textbf{Q.} How close is all this to an actual HfO$_2$ gate stack?

\textbf{A.} The permittivities and the field range are rough but reasonable for HfO$_2$ capacitors, and the top field is a quarter of a rough breakdown field of 4 MV/cm. The 30 nm thickness is that of a test capacitor; gate layers are only a few nanometres thick, and there a 5.38 nm hop would span much or all of the film. That long hop shows what a slope cannot prove. I have not calculated whether its current would be large enough to dominate.

Neutrality is a stronger assumption. Without compensation, or with $N_a=2\times10^{14}$ cm$^{-3}$, $n$ is only 1 to 2 times $10^{14}$ cm$^{-3}$ at 0.75 MV/cm. The electrode charge at that field, spread over the 30 nm, amounts to $2.8\times10^{18}$ cm$^{-3}$ for a permittivity of 20. A departure from neutrality as large as $n$ therefore hardly changes the field, and nothing in the film prevents it. If the contact supplies ten times more or fewer electrons, the current changes by nearly the same factor; with $N_a=10^{18}$ cm$^{-3}$ it still changes by a factor of about 6 to 9, depending on the field. The Poole-Frenkel rows of the table thus describe a film whose contacts supply just the neutral density. In a real thin film the contacts may set $n$, and the slope then does not measure $s$.

The isolated wells are also an assumption to check. At 0.5 MV/cm the barrier top lies 2.68 nm from the trap, so neighbouring wells overlap once the spacing is below 5.4 nm, or their density above about $6.5\times10^{18}$ cm$^{-3}$. Only empty donors carry such a well; the filled acceptors are negative and repel the electron. In the compensated case the density of empty donors is about $N_a=10^{18}$ cm$^{-3}$, which is below that limit. If they are placed at random, however, the share with a neighbour within a distance $d$ is $1-e^{-4\pi N_ad^3/3}$, which is nearly half for $d=5.4$ nm. The isolated well is then only a rough model, most of all at the low end of the window. For example, a second empty donor 6 nm away along the force changes the fitted value from 4.0 to 5.2 and makes it fall by about 10\% between the two halves. Among the corrections computed for compensated Coulomb traps, tunnelling with the light mass is the largest: it takes $\varepsilon_{\rm app}$ from 4.0 to 2.3. The mass is therefore worth knowing before a low value is interpreted.

\textbf{Q.} Suppose I measure 7 on such a film, with a straight line. What do I write?

\textbf{A.} First fit the two halves, with error bars. If the value rises with field, partly compensated Poole-Frenkel emission is a consistent reading, provided the contacts keep the film neutral; the model above gives 6.9 overall. If it falls from about 8 to 6, Marcus hopping is a consistent reading, with 7.0 overall, but the fall does not prove hopping. Tunnelling from Coulomb traps with the help of lattice vibrations can also make the value fall: in a neutral film without compensation the slope is halved, and the light-mass result of 2.3 becomes 9.2, with about 10 and 8 in the two halves. If the noise hides the difference, write that the slope is compatible with Poole-Frenkel emission in a neutral film for $s\approx1.3$ and an optical permittivity of 4, and that the data do not identify the trap. The numerical output below lists the slopes and $R^2$ values of the main cases.

\section*{Values computed for the example and the checks}
\begin{verbatim}
temperature 400 K, kT = 0.03447 eV
field window 0.50 to 1.00 MV/cm
middle field, shared by both halves: 0.750 MV/cm
number of field points: 21
thickness 30 nm, voltage 1.50 to 3.00 V
eps_inf = 4.0, static eps = 20.0 (rough)
trap depth 1.00 eV, hop barrier 0.50 eV
donor density 5.0e+18 cm^-3
acceptors: comp. 1e18, partly comp. 2e14, uncomp. 0 cm^-3
q/(pi eps0) = 5.7599 V nm
PF beta = 0.3795 eV (cm/MV)^0.5
PF lowering at window ends: 0.2683, 0.3795 eV
Schottky lowering at ends: 0.1342, 0.1897 eV
barrier-top radius at ends: 2.683, 1.897 nm
allowed eps_app, fast escape: 4.0 to 16.0
hop spacing 2.50 nm; tuned 5.379 nm
hop x = qaE/2kT at ends: 1.813, 3.626
columns: slope (cm/MV)^0.5, R^2, eps_app full, lower, upper half
PF compensated     11.009 1.00000    4.00    4.00    4.00
PF partly comp.     8.391 0.99737    6.89    5.79    8.49
PF uncompensated    5.504 1.00000   16.00   16.00   16.00
Schottky            3.153 0.99878   48.77   55.43   42.97
hopping             3.936 0.99145   31.30   44.53   22.42
hopping tuned      11.009 0.99565    4.00    5.11    3.14
tuned at 300 K     15.461 0.99636    3.61    4.51    2.89
PF all directions   9.969 0.99998    4.88    4.95    4.80
PF+tunnel, light   14.504 0.99910    2.30    2.55    2.04
PF+tunnel, heavy   11.979 0.99998    3.38    3.43    3.32
Marcus hopping      3.356 0.99276   43.05   59.51   31.70
Marcus tuned        8.325 0.99811    6.99    8.23    5.99
mean-field ratio of the halves: 1.400
fall of eps_app, lower/upper: hopping 1.986, tuned 1.627
  Schottky 1.290, from its slope law 1.283
upper limit with all directions: 19.51
allowed eps_app, lattice follows: 20 to 80
light mass 0.2 m0: tunnel gain at ends 2.11, 5.92
  escape time 7.9 fs, phonon phase 0.36 rad, lattice response 0.064
heavy mass 0.8 m0: tunnel gain at ends 1.37, 1.82
  escape time 15.8 fs, phonon phase 0.72 rad, lattice response 0.247
phonon energy 30 meV (rough)
wells overlap above 6.47e+18 cm^-3
site density: hopping 6.40e+19, tuned 6.42e+18 cm^-3
largest n / band density: 1.0e-04
top field / rough breakdown (4 MV/cm): 0.25
\end{verbatim}
